**Regularized recovery of a blocking-temperature distribution**

The program tests the relation \(p=-(dB/dT_a)/(2B_0)\), where \(B\) is the low-temperature loop shift after a reverse-field anneal at \(T_a\), \(B_0\) is the initial shift, and \(p\) is the contribution-weighted density of blocking temperatures. It makes synthetic data by integrating a two-state rate equation for each grain size through all ramps and holds. It asserts agreement, within stated tolerances, with the formulas for frozen polarization, finite-time response, the shift of the mean and differencing noise. It also asserts that the misfit grows with the penalty strength, that a constant field offset leaves the fitted derivative unchanged, and that the fit has less than half the root-mean-square error of simple differences. In the output the error falls by a factor of 4.3 over 300 noise samples. The mean blocking temperature, corrected for finite anneal time, averages 424.2 K against a true 424.7 K. The fit is biased, most strongly near the ends of the temperature range but also on the flanks of the peak, and only 63% of its values lie within two noise standard deviations of the apparent density.

## Check in Python

```python
# Result under test: the blocking-temperature density of an antiferromagnet (AF)
# is -(dH/dTa)/(2 H0), where H(Ta) is the loop shift of the adjoining ferromagnet
# (F), always measured at one low temperature after a reverse-field anneal at Ta,
# and H0 is the shift before any reverse anneal. Finite anneal time shifts and
# broadens it slightly; noise is controlled by a second-difference penalty.
# The data are made by integrating the two-state master equation of each grain.
# Symbols: T_B blocking temperature (relaxation rate * anneal time = 1),
# slope = d ln(rate)/dT at T_B, h = H0 * density, lam = penalty strength.
# Material parameters are rough round values in the IrMn/CoFe regime.
import numpy as np
from scipy.constants import k as kB, e as qe, mu_0
from scipy.integrate import trapezoid, cumulative_trapezoid
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq

T_neel, K_zero, J_zero = 690.0, 1.2e6, 1.5e-4       # K, J/m^3, J/m^2
t_af, t_f, M_f = 6e-9, 5e-9, 1.4e6                  # m, m, A/m
attempt, hold, set_hold = 1e12, 600.0, 5400.0       # 1/s, s, s
T_meas, T_set, ramp = 100.0, 600.0, 0.5             # K, K, K/s
median_d, log_width = 9e-9, 0.2
spacing, sigma = 10.0, 0.3                          # K, mT
T_ann = np.arange(200.0, 600.1, spacing)
n = len(T_ann)

z = np.linspace(-4, 4, 401)
diam = median_d*np.exp(log_width*z)
number = np.exp(-z**2/2)
area = np.pi*diam**2/4
volume = area*t_af


def grain_rates(T):
    """Total relaxation rate and equilibrium polarization of every grain."""
    g = 1 - T/T_neel
    barrier = K_zero*volume*g
    coupling = J_zero*area*g**(1/3)
    escape = barrier*np.maximum(1 - coupling/(2*barrier), 0)**2
    rate = attempt*np.exp(-escape/(kB*T))*(1 + np.exp(-2*coupling/(kB*T)))
    return rate, np.tanh(coupling/(kB*T))


def temperature_for_time(time):
    """Temperature at which rate * time = 1, by bisection for all grains."""
    lo, hi = np.full(len(diam), 50.0), np.full(len(diam), T_neel - 1)
    for _ in range(60):
        mid = (lo + hi)/2
        slow = grain_rates(mid)[0]*time < 1
        lo, hi = np.where(slow, mid, lo), np.where(slow, hi, mid)
    return (lo + hi)/2


# ---- master equation through heating, hold and cooling ----
dT = 0.5
table = [grain_rates(T) for T in np.arange(T_meas + dT/2, T_set, dT)]
decay = [np.exp(-r*dT/ramp) for r, _ in table]
equil = [p for _, p in table]


def anneal(m, T, time, direction):
    steps = int(round((T - T_meas)/dT))
    for j in range(steps):
        target = direction*equil[j]
        m = target + (m - target)*decay[j]
    rate, p = grain_rates(T)
    m = direction*p + (m - direction*p)*np.exp(-rate*time)
    for j in range(steps - 1, -1, -1):
        target = direction*equil[j]
        m = target + (m - target)*decay[j]
    return m


J_meas = J_zero*(1 - T_meas/T_neel)**(1/3)
per_grain = 1e3*number*area*J_meas/(np.sum(number*area)*M_f*t_f)   # mT
m_set = anneal(np.zeros(len(diam)), T_set, set_hold, +1)
H0 = np.sum(per_grain*m_set)
weight = per_grain*m_set/H0
m = m_set.copy()
H_seq, H_fresh = [], []
for T in T_ann:
    m = anneal(m, T, hold, -1)
    H_seq.append(np.sum(per_grain*m))
    H_fresh.append(np.sum(per_grain*anneal(m_set, T, hold, -1)))
H_seq, H_fresh = np.array(H_seq), np.array(H_fresh)
assert abs(H_seq[-1] + H0) < 0.01*H0               # complete sign reversal

# ---- finite-time theory against the master equation ----
T_B = temperature_for_time(hold)
log_count = np.log(attempt*hold)
slope = log_count/(T_B*(1 - T_B/T_neel))
slope_num = (np.log(grain_rates(T_B + 0.1)[0])
             - np.log(grain_rates(T_B - 0.1)[0]))/0.2
slope_error = np.sum(weight*np.abs(slope/slope_num - 1))
assert slope_error < 0.06

T_freeze = temperature_for_time(1/(slope*ramp))
g_freeze = 1 - T_freeze/T_neel
m_theory = np.tanh(J_zero*area*g_freeze**(1/3)/(kB*T_freeze))
assert np.sum(weight*np.abs(m_theory - m_set)) < 0.015

history = -np.log(1 - np.exp(-slope*spacing))
log_kappa = np.log(1 + 2/(slope*ramp*hold)) + history
H_theory = np.array([H0*np.sum(weight*(2*np.exp(
    -np.exp(log_kappa)*grain_rates(T)[0]*hold) - 1)) for T in T_ann])
kernel_error = np.max(np.abs(H_theory - H_seq))/H0
assert kernel_error < 0.015


def curve_mean(H):
    return T_ann[0] + trapezoid((H - H[-1])/(H0 - H[-1]), T_ann)


true_mean = np.sum(weight*T_B)
true_sd = np.sqrt(np.sum(weight*(T_B - true_mean)**2))
shift_theory = np.sum(weight*(np.euler_gamma + log_kappa)/slope)
shift_sim = true_mean - curve_mean(H_seq)
history_theory = np.sum(weight*history/slope)
history_sim = curve_mean(H_fresh) - curve_mean(H_seq)
broadening = np.sum(weight*np.pi/(np.sqrt(6)*slope))
assert abs(shift_theory - shift_sim) < 0.6
assert abs(history_theory - history_sim) < 0.2

true_p = np.interp(T_ann, T_B, weight/np.gradient(T_B))
spline = CubicSpline(T_ann, H_seq)
apparent = -spline(T_ann, 1)/(2*H0)
mid_T = (T_ann[1:] + T_ann[:-1])/2
apparent_mid = -spline(mid_T, 1)/(2*H0)

# ---- regularized differentiation ----
A = np.zeros((n, n + 1))
A[:, 0] = 1
A[:, 1:] = -2*cumulative_trapezoid(np.eye(n), T_ann, axis=0, initial=0)
L = np.zeros((n - 2, n + 1))
L[:, 1:] = np.diff(np.eye(n), 2, axis=0)
AtA, LtL = A.T @ A/sigma**2, L.T @ L
grid_error = np.max(np.abs(A @ np.r_[H_seq[0], H0*apparent] - H_seq))
assert grid_error < sigma/5


def fit(data, lam):
    return np.linalg.solve(AtA + lam*LtL, A.T @ data/sigma**2)


def misfit(data, lam):
    return np.sum((A @ fit(data, lam) - data)**2)/sigma**2


def choose(data):
    return 10**brentq(lambda u: misfit(data, 10**u) - n, -2, 10, xtol=1e-4)


def density(x):
    return x[1:]/trapezoid(x[1:], T_ann)


rng = np.random.default_rng(7)
data = H_seq + sigma*rng.standard_normal(n)
lam = choose(data)
x = fit(data, lam)
q = density(x)
H_half = trapezoid(x[1:], T_ann)
stacked = np.vstack([A/sigma, np.sqrt(lam)*L])
other = np.linalg.lstsq(stacked, np.r_[data/sigma, np.zeros(n - 2)], rcond=None)[0]
assert np.allclose(x, other, atol=1e-6)
assert np.allclose(fit(data + 1.0, lam)[1:], x[1:], atol=1e-6)
path = np.array([misfit(data, 10**u) for u in np.linspace(-2, 10, 49)])
assert np.all(np.diff(path) > -1e-6*path[1:]) and path[0] < n < path[-1]
assert abs(misfit(data, lam) - n) < 0.1


def noise_sd(strength):
    G = np.linalg.solve(AtA + strength*LtL, A.T/sigma**2)
    return sigma*np.sqrt(np.sum(G**2, axis=1))[1:]


bar = noise_sd(lam)/H_half
naive = -np.diff(data)/(spacing*(data[0] - data[-1]))

# ---- repeated noise: accuracy of both estimators ----
err_reg, err_naive, raw_noise, means, covered, fixed = [], [], [], [], [], []
for _ in range(300):
    d = H_seq + sigma*rng.standard_normal(n)
    s = choose(d)
    y = fit(d, s)
    est = density(y)
    err_reg.append(est - apparent)
    err_naive.append(-np.diff(d)/(spacing*(d[0] - d[-1])) - apparent_mid)
    raw_noise.append(-np.diff(d - H_seq)/(2*H0*spacing))
    means.append(trapezoid(T_ann*est, T_ann) + shift_theory)
    covered.append(np.abs(est - apparent) < 2*noise_sd(s)/H0)
    fixed.append(fit(d, lam)[1:])
rms_reg = np.sqrt(np.mean(np.square(err_reg)))
rms_naive = np.sqrt(np.mean(np.square(err_naive)))
noise_formula = sigma/(np.sqrt(2)*H0*spacing)
assert abs(np.std(raw_noise)/noise_formula - 1) < 0.05
assert abs(np.mean(np.std(fixed, axis=0)/noise_sd(lam)) - 1) < 0.1
assert rms_reg < 0.5*rms_naive
assert abs(np.mean(means) - true_mean) < 2.5

# ---- size of neglected effects ----
loop_activation = np.sum(weight*grain_rates(T_meas)[0]*hold)
temp_error = 2*H0*np.max(apparent)
chi_af, B_anneal = 1e-3, 0.5
c = len(diam)//2
field_energy = 0.5*chi_af*B_anneal**2*volume[c]/mu_0
assert loop_activation < 1e-3

print(f"AF: Neel T {T_neel:.0f} K, K(0) {K_zero/1e6:.2f} MJ/m3, thickness {t_af*1e9:.0f} nm")
print(f"F: M {M_f/1e6:.2f} MA/m, thickness {t_f*1e9:.0f} nm; J(0) {J_zero*1e3:.2f} mJ/m2")
print(f"grains: median {median_d*1e9:.0f} nm, log-diameter sd {log_width:.2f}")
print(f"attempt rate {attempt:.0e} 1/s, anneal {hold:.0f} s, ramp {ramp:.1f} K/s")
print(f"set at {T_set:.0f} K for {set_hold:.0f} s; loops at {T_meas:.0f} K")
print(f"anneals: {n}, {T_ann[0]:.0f} to {T_ann[-1]:.0f} K, step {spacing:.0f} K; noise {sigma:.1f} mT")
print(f"ln(attempt rate * anneal time) = {log_count:.2f}")
print(f"median grain: K(0)V = {K_zero*volume[c]/qe:.3f} eV, T_B = {T_B[c]:.1f} K")
print(f"median grain: slope {slope[c]:.3f} 1/K, freezing T {T_freeze[c]:.1f} K")
print(f"median grain polarization: simulated {m_set[c]:.3f}, tanh formula {m_theory[c]:.3f}")
print(f"shift before reverse anneals {H0:.3f} mT, after last {H_seq[-1]:.3f} mT")
print(f"mean relative error of slope formula {100*slope_error:.2f} %")
print(f"largest finite-time formula error {100*kernel_error:.2f} % of H0")
print(f"true weighted T_B: mean {true_mean:.2f} K, sd {true_sd:.2f} K")
print(f"apparent mean too low by {shift_sim:.2f} K (formula {shift_theory:.2f} K)")
print(f"part from earlier anneals {history_sim:.2f} K (formula {history_theory:.2f} K)")
print(f"finite-time broadening sd {broadening:.2f} K")
print(f"trapezoid error in shift {grid_error:.4f} mT")
print(f"chosen lam {lam:.3e} (K/mT)^2, misfit {misfit(data, lam):.2f} for {n} data")
print(f"fitted c {x[0]:.3f} mT, integral of h {H_half:.3f} mT")
print("T(K) shift(mT); densities in 1e-3/K: true apparent fit noise-sd")
for i in range(0, n, 5):
    print(f"{T_ann[i]:.0f} {data[i]:8.2f} {1e3*true_p[i]:7.3f} {1e3*apparent[i]:7.3f} "
          f"{1e3*q[i]:7.3f} {1e3*bar[i]:6.3f}")
print(f"fit peak: {1e3*q.max():.3f} e-3/K at {T_ann[np.argmax(q)]:.0f} K")
print(f"lowest density: fit {1e3*q.min():.3f}, differences {1e3*naive.min():.3f} e-3/K")
print(f"difference noise: formula {1e3*noise_formula:.3f}, sampled {1e3*np.std(raw_noise):.3f} e-3/K")
print(f"rms error, 300 runs: fit {1e3*rms_reg:.3f}, differences {1e3*rms_naive:.3f} e-3/K")
print(f"error reduction factor {rms_naive/rms_reg:.2f}")
print(f"nodes within 2 noise sd of apparent density {100*np.mean(covered):.1f} %")
print(f"example corrected mean {trapezoid(T_ann*q, T_ann) + shift_theory:.2f} K")
print(f"corrected mean, 300 runs: {np.mean(means):.2f} K, scatter {np.std(means):.2f} K")
print(f"activated fraction, simulated grain sizes only, in {hold:.0f} s at {T_meas:.0f} K: {loop_activation:.1e}")
print(f"shift error at peak from 1 K error in every anneal {temp_error:.3f} mT")
print(f"relative loss of shift equal to one noise sd {100*sigma/H0:.2f} %")
print(f"AF field energy / kT_B {field_energy/(kB*T_B[c]):.4f} "
      f"(chi {chi_af:.0e}, {B_anneal:.1f} T)")
print("success")
```

It prints:

```
AF: Neel T 690 K, K(0) 1.20 MJ/m3, thickness 6 nm
F: M 1.40 MA/m, thickness 5 nm; J(0) 0.15 mJ/m2
grains: median 9 nm, log-diameter sd 0.20
attempt rate 1e+12 1/s, anneal 600 s, ramp 0.5 K/s
set at 600 K for 5400 s; loops at 100 K
anneals: 41, 200 to 600 K, step 10 K; noise 0.3 mT
ln(attempt rate * anneal time) = 34.03
median grain: K(0)V = 2.859 eV, T_B = 397.4 K
median grain: slope 0.202 1/K, freezing T 418.4 K
median grain polarization: simulated 0.841, tanh formula 0.837
shift before reverse anneals 17.527 mT, after last -17.527 mT
mean relative error of slope formula 2.15 %
largest finite-time formula error 0.10 % of H0
true weighted T_B: mean 424.66 K, sd 61.99 K
apparent mean too low by 3.30 K (formula 3.40 K)
part from earlier anneals 0.49 K (formula 0.58 K)
finite-time broadening sd 5.95 K
trapezoid error in shift 0.0198 mT
chosen lam 2.237e+06 (K/mT)^2, misfit 41.00 for 41 data
fitted c 17.245 mT, integral of h 17.156 mT
T(K) shift(mT); densities in 1e-3/K: true apparent fit noise-sd
200    17.52   0.016   0.021  -0.324  0.209
250    17.07   0.181   0.214   0.114  0.070
300    16.52   0.970   1.086   1.228  0.060
350    13.04   2.958   3.150   3.474  0.054
400     4.51   5.506   5.597   5.639  0.054
450    -5.59   6.116   5.958   5.787  0.054
500   -14.42   3.521   3.307   3.541  0.060
550   -17.40   0.719   0.656   0.846  0.070
600   -17.49   0.023   0.007  -1.334  0.209
fit peak: 6.056 e-3/K at 430 K
lowest density: fit -1.334, differences -0.723 e-3/K
difference noise: formula 1.210, sampled 1.210 e-3/K
rms error, 300 runs: fit 0.281, differences 1.211 e-3/K
error reduction factor 4.31
nodes within 2 noise sd of apparent density 62.7 %
example corrected mean 422.77 K
corrected mean, 300 runs: 424.18 K, scatter 1.61 K
activated fraction, simulated grain sizes only, in 600 s at 100 K: 3.9e-16
shift error at peak from 1 K error in every anneal 0.218 mT
relative loss of shift equal to one noise sd 1.71 %
AF field energy / kT_B 0.0069 (chi 1e-03, 0.5 T)
success
```
